# Critical slowing of demagnetisation in the microscopic three-temperature model

## Problem

A grain holds $N$ two-state spins of moment $\mu$, coupled through a mean field with Curie temperature $T_C$. The reduced magnetisation $m$ is the average of the spin values $\pm1$. Electrons and phonons share one prescribed temperature $T$, and a flux density $B$ points along the up direction. Write

$$\theta=\frac{T}{T_C},\qquad \varepsilon=1-\theta,\qquad h=\frac{\mu B}{k_BT_C},$$

so that $\varepsilon$ is positive below $T_C$. A down spin lies above an up spin by $2k_BT_C(m+h)$. A down spin flips at the rate $A(n+1)$ and an up spin at the rate $An$, where $n=1/(e^{2(m+h)/\theta}-1)$, $A=R\theta(m+h)$ and $R$ is a constant. Unless a part says otherwise, $N\to\infty$, $T$ is constant and $h=0$.

Find the dimensionless groups and the rate $\lambda$ at which a small deviation from equilibrium decays as $e^{-\lambda t}$. Obtain the limits, leading corrections and crossovers in temperature, amplitude, field, heating rate and grain size. Evaluate them for a model FePt recording grain at $T/T_C$ = 0.97.

## 1. Equation of motion and dimensional analysis

The up and down fractions are $(1\pm m)/2$, so $dm/dt=A(n+1)(1-m)-An(1+m)$. Since $2n+1=\coth[(m+h)/\theta]$,

$$\frac{dm}{dt}=R\theta\,(m+h)\left[1-m\coth\frac{m+h}{\theta}\right].\tag{1}$$

At $h=0$ this is the magnetisation equation of the microscopic three-temperature model with equal electron and phonon temperatures.

With a heating rate $\dot T$, the five quantities $R$, $k_BT$, $k_BT_C$, $\mu B$ and $k_B\dot T$ contain two dimensions, energy and time. By the Buckingham theorem they form three groups: $\theta$, $h$ and $\nu=\dot T/(RT_C)$. The spin number $N$ is a fourth. A linear relaxation rate is therefore $R$ times a function of these groups, and the natural time variable is $s=Rt$.

For $|m+h|\ll\theta$, the series $x\coth x=1+x^2/3-x^4/45+\dots$ turns (1) into

$$\frac{dm}{ds}=\theta h+\theta\varepsilon m-\frac{m(m+h)^2}{3}+\frac{m(m+h)^4}{45\theta^2}+\dots$$

Near $T_C$, balancing the first three terms with the left side gives the scales

$$m\sim|\varepsilon|^{1/2},\qquad s\sim|\varepsilon|^{-1},\qquad h\sim|\varepsilon|^{3/2}.$$

A temperature ramp changes $\varepsilon$ by its own size within this time when $\nu\sim\varepsilon^2$. Keeping the terms of order $|\varepsilon|^{3/2}$ leaves the **critical equation**

$$\frac{dm}{ds}=h+\varepsilon m-\frac{m^3}{3}.\tag{2}$$

The dropped terms are of order $|\varepsilon|^{5/2}$ or higher in this counting. Parts 4 to 7 use (2), with the premises $|\varepsilon|\ll1$, $|m|\ll1$ and $h\ll1$.

## 2. The linear relaxation rate

A nonzero equilibrium of (1) obeys $m=\tanh[(m+h)/\theta]$. The bracket in (1) vanishes there, so the slope of the right side is the prefactor times the slope of the bracket. At this point the hyperbolic cotangent equals $1/m$ and the squared hyperbolic cosecant equals $(1-m^2)/m^2$. The slope of the bracket is thus

$$-\frac1m+\frac{1-m^2}{\theta m}=-\frac{m^2-\varepsilon}{\theta m},$$

and the rate is

$$\lambda=R\left(1+\frac hm\right)(m^2-\varepsilon).\tag{3}$$

In zero field below $T_C$, let $m_e$ be the positive root of $m_e=\tanh(m_e/\theta)$. Above $T_C$ the equilibrium is $m=0$, and the linear term $\theta\varepsilon m$ of the series gives the rate directly. The **two branches** are

$$\lambda_-=R\,(m_e^2-\varepsilon)\quad(\theta<1),\qquad \lambda_+=R\,\theta(\theta-1)\quad(\theta>1).\tag{4}$$

With $x=m_e/\theta$, the lower branch has the parametric form

$$\theta=\frac{\tanh x}{x},\qquad \frac{\lambda_-}{R}=\frac{\tanh x}{x}-\frac1{\cosh^2x}=\frac{\sinh2x-2x}{2x\cosh^2x}.$$

This is positive for $x>0$, so the ordered state is stable.

## 3. Limits in temperature

**Near $T_C$.** The equilibrium condition reads $\theta=m_e/\operatorname{artanh}m_e$, whence $\varepsilon=m_e^2/3+4m_e^4/45+\dots$ Inverting gives $m_e^2=3\varepsilon-\tfrac{12}{5}\varepsilon^2+O(\varepsilon^3)$. Then (4) becomes

$$\lambda_-=2R\varepsilon\left[1-\tfrac65\varepsilon+O(\varepsilon^2)\right],\qquad \lambda_+=R|\varepsilon|\,(1+|\varepsilon|).\tag{5}$$

To leading order,

$$\boxed{\lambda_-=2R\left(1-\frac{T}{T_C}\right),\qquad \lambda_+=R\left(\frac{T}{T_C}-1\right).}$$

The relaxation time $1/\lambda$ diverges as $|T-T_C|^{-1}$ on both sides, which is the critical slowing. At equal small distances from $T_C$, the ratio of the rates is $\lambda_-/\lambda_+=2\left(1-\tfrac{11}{5}|\varepsilon|+\dots\right)$.

**Low temperature.** For $\theta\ll1$ the root $m_e$ tends to 1, and $1-m_e^2=1/\cosh^2(m_e/\theta)\simeq4e^{-2/\theta}$. Therefore

$$\lambda_-\simeq R\left(\theta-4e^{-2/\theta}\right).$$

The rate vanishes at both ends of the ordered range, and its maximum marks the crossover between the two regimes. Setting the $x$ derivative of the parametric form to zero gives

$$\frac{\sinh2x-2x}{2x^3}\;x\coth x=2.$$

Both factors on the left increase with $x$, and their product runs from $2/3$ to infinity, so there is one root. It is $x$ = 1.64, which places the maximum at $\theta$ = 0.566 with $\lambda_-/R$ = 0.426.

**High temperature.** For $\theta\gg1$ the upper branch is $\lambda_+=R\theta^2(1-1/\theta)$. The linear and quadratic terms of $\lambda_+=R(|\varepsilon|+\varepsilon^2)$ are equal at $\theta=2$, the crossover on this side.

## 4. Limits in amplitude and time

Below $T_C$, put $m=m_e+\delta$ in (2), with $m_e^2=3\varepsilon$ at this order. The equations on the two sides of $T_C$ are

$$\frac{d\delta}{ds}=-2\varepsilon\delta\left[1+\frac{3\delta}{2m_e}+\frac{\delta^2}{2m_e^2}\right],\qquad \frac{dm}{ds}=-|\varepsilon|m\left[1+\frac{m^2}{3|\varepsilon|}\right].$$

A deviation is therefore small when it lies far below $\sqrt{3|\varepsilon|}$, a range that shrinks to zero at $T_C$.

For larger amplitudes, substitute $w=1/m^2$, which makes (2) linear:

$$\frac{dw}{ds}=\frac23-2\varepsilon w.\tag{6}$$

With the initial value $m_0>0$ the solution is

$$\frac1{m^2}=\frac{e^{-2\varepsilon s}}{m_0^2}+\frac{1-e^{-2\varepsilon s}}{3\varepsilon}.$$

**Short times.** If $m_0^2\gg3|\varepsilon|$, there is a window $3/(2m_0^2)\ll s\ll1/(2|\varepsilon|)$. Expanding the exponentials within it gives

$$m\simeq\sqrt{\frac{3}{2s}}\left[1-\frac{3}{4m_0^2s}+\frac{\varepsilon s}{2}\right].$$

The leading decay is a power law, independent of $m_0$ and $\varepsilon$. At $T_C$ the window has no upper end.

**Long times.** The crossover to exponential decay lies at $s\sim1/(2|\varepsilon|)$. Below $T_C$, $w$ approaches the constant $1/(3\varepsilon)$ as $e^{-2\varepsilon s}$, and $m-m_e$ inherits this exponent. Above $T_C$, $w$ grows as $e^{2|\varepsilon|s}$, and taking $m=w^{-1/2}$ halves the exponent. This accounts for the factor 2 between the two rates.

## 5. Limits in field

Take $h>0$ and the equilibrium with $m>0$. Equation (2) gives

$$h=\frac{m^3}{3}-\varepsilon m,\qquad \lambda=R\,(m^2-\varepsilon).$$

**Weak field, $h\ll|\varepsilon|^{3/2}$.** Below $T_C$ the equilibrium shifts from $\sqrt{3\varepsilon}$ by $h/(2\varepsilon)$. Above $T_C$ it shifts from zero to $h/|\varepsilon|$. The rates become

$$\lambda_-\simeq2R\varepsilon\left[1+\frac{\sqrt3\,h}{2\varepsilon^{3/2}}\right],\qquad \lambda_+\simeq R|\varepsilon|\left[1+\frac{h^2}{|\varepsilon|^3}\right].$$

**Strong field, $h\gg|\varepsilon|^{3/2}$.** To first order in $\varepsilon$ the root is $m=(3h)^{1/3}+\varepsilon(3h)^{-1/3}$, so

$$\lambda\simeq R\left[(3h)^{2/3}+\varepsilon\right].$$

Below $T_C$ the leading terms of the two regimes meet at

$$\varepsilon_h=\tfrac12(3h)^{2/3}.$$

To find the slowest relaxation at fixed field, eliminate $\varepsilon$, which gives $\lambda/R=2m^2/3+h/m$. This is least at $m^3=3h/4$, where

$$\lambda_{\min}=2R\left(\frac{3h}{4}\right)^{2/3},\qquad \varepsilon=-\left(\frac{3h}{4}\right)^{2/3}.$$

A field thus replaces the divergence of the relaxation time by a finite peak above $T_C$.

## 6. Limits in heating rate

Heat the grain in zero field through $T_C$ at a constant rate, so that $\varepsilon=-\nu s$ with $0<\nu\ll1$. Equation (6) becomes $d(we^{-\nu s^2})/ds=\tfrac23e^{-\nu s^2}$. A grain that starts in equilibrium has bounded $w$ as $s\to-\infty$, which fixes the constant of integration:

$$\frac1{m^2}=\frac13\sqrt{\frac{\pi}{\nu}}\;e^{\xi^2}\operatorname{erfc}\xi,\qquad \xi=\frac{\varepsilon}{\sqrt\nu}.$$

**Slow heating, $\xi\gg1$.** The expansion $e^{\xi^2}\operatorname{erfc}\xi\simeq[1-1/(2\xi^2)]/(\sqrt\pi\,\xi)$ gives

$$m\simeq\sqrt{3\varepsilon}\left[1+\frac{\nu}{4\varepsilon^2}\right].$$

The magnetisation lags behind its falling equilibrium value.

**Fast heating, $|\xi|\ll1$.** Here $e^{\xi^2}\operatorname{erfc}\xi\simeq1-2\xi/\sqrt\pi$, so

$$m\simeq\left(\frac{9\nu}{\pi}\right)^{1/4}\left[1+\frac{\varepsilon}{\sqrt{\pi\nu}}\right].$$

The grain reaches $T_C$ with a magnetisation proportional to $\dot T^{1/4}$. The leading terms of the two regimes meet at

$$\varepsilon_\nu=\sqrt{\nu/\pi}.$$

## 7. Limits in grain size

Let $N$ be finite and large, with $h=0$. As $m\to0$ both flip rates tend to $R\theta^2/2$, which is $R/2$ at $T_C$. Each flip changes $m$ by $2/N$, so the flips add variance at the rate $(2/N)^2NR/2=2R/N$. Treat $m$ as a diffusion process with the drift (2) and the diffusion constant $D=R/N$. Its stationary distribution is proportional to $e^{-U}$, with

$$U=N\left(\frac{m^4}{12}-\frac{\varepsilon m^2}{2}\right).$$

The substitution $m=N^{-1/4}z$ leaves the single parameter $\kappa=\varepsilon\sqrt N$. For $\varepsilon>0$ the barrier between the two wells is $3N\varepsilon^2/4$ in units of $k_BT$.

Define $\lambda_0$ as the initial decay rate of the normalised autocovariance of $|m|$. Over a short time $t$ the mean squared change of $|m|$ is $2Dt$, and this equals twice the fall of the autocovariance. Hence

$$\lambda_0=\frac{D}{\operatorname{Var}|m|}.$$

**Large grain, $\kappa\gg1$.** The second, third and fourth derivatives of $U$ at $m_e$ are $U_2=2N\varepsilon$, $U_3=2Nm_e$ and $U_4=2N$. Laplace's method gives

$$\operatorname{Var}|m|\simeq\frac1{U_2}+\frac{U_3^2}{U_2^4}-\frac{U_4}{2U_2^3}=\frac{1}{2N\varepsilon}\left[1+\frac{5}{4N\varepsilon^2}\right],$$

and therefore

$$\lambda_0\simeq2R\varepsilon\left[1-\frac{5}{4N\varepsilon^2}\right].$$

**Small grain, $|\kappa|\ll1$.** At $\kappa=0$ the moments of $|z|$ are $M_p=12^{p/4}\,\Gamma\!\left(\tfrac{p+1}{4}\right)/\Gamma\!\left(\tfrac14\right)$. Expanding the weight $e^{\kappa z^2/2}$ changes each of them by $\kappa(M_{p+2}-M_pM_2)/2$. It follows that

$$\lambda_0\simeq\frac{C_0R}{\sqrt N}\,(1-C_1\kappa),$$

$$C_0=\frac1{M_2-M_1^2},\qquad C_1=C_0\left[\frac{M_4-M_2^2}{2}-M_1(M_3-M_1M_2)\right].$$

The values are $C_0$ = 2.92 and $C_1$ = 0.484. The rate $\lambda_0$ stays nonzero at $T_C$, and the leading terms of the two regimes meet at

$$\varepsilon_N=\frac{C_0}{2\sqrt N}.$$

## 8. Numbers for a model FePt grain

The two-atom cell of L1₀ FePt has $a$ = 2.7268 Å and $c$ = 3.7261 Å (compiled room-temperature values, listed by Sawada 2023). The following are assumed, and the results below belong to the model they define:

- one spin per cell, with the cell volume $a^2c$ independent of temperature and a moment of 3 Bohr magnetons;
- a cylinder of diameter 8 nm and height 10 nm;
- $T_C$ = 700 K and $R$ = 10 ps⁻¹;
- where applied, a flux density of 1 T or a heating rate of 500 K/ns.

These give $N$ = 1.81 × 10⁴, $h$ = 0.00288 and $\nu$ = 7.14 × 10⁻⁵. At $\theta$ = 0.97 the temperature is 679 K, $\varepsilon$ = 0.030 and $m_e$ = 0.296. The zero-field rates for $N\to\infty$ are:

| Case | Rate (ps⁻¹) | Time (ps) |
|---|---|---|
| Below $T_C$, leading term $2R\varepsilon$ | 0.60000 | 1.67 |
| Below $T_C$, with the correction in (5) | 0.57840 | 1.73 |
| Below $T_C$, from (4) | 0.57842 | 1.73 |
| Equally far above $T_C$, leading term | 0.300 | 3.33 |
| Equally far above $T_C$, from (4) | 0.309 | 3.24 |

The leading term overestimates $\lambda_-$ by 3.7 %, and $\lambda_-/\lambda_+$ = 1.87. Relaxation is 7.4 times slower than at the maximum of the lower branch, which lies at 396 K. The amplitude correction $3\delta/(2m_e)$ reaches a tenth at $\delta$ = 0.020.

The next table takes field, size and heating one at a time. Its third column gives the value of each parameter that would bring its crossover to the operating temperature, with the height held fixed in the case of size.

| Parameter | Crossover in $\varepsilon$ | Value for crossover at the operating point | Leading correction at the operating point |
|---|---|---|---|
| Field | 0.021 | 1.7 T | raises $\lambda_-$ by 48 % |
| Size | 0.011 | diameter 2.9 nm | lowers $\lambda_0$ by 7.7 % |
| Heating | 0.0048 | 20 K/ps | raises $m$ by 2.0 % |

The ordering is $\varepsilon_\nu<\varepsilon_N<\varepsilon_h<\varepsilon$, so the grain lies on the weak-field, large-grain and slow-heating side of the crossovers. The field gives the largest of the three corrections. Equation (3), which contains no expansion in $h$, gives a rate of 0.821 ps⁻¹ in the assumed field, 42 % above the zero-field value. In zero field the barrier between the two wells of $U$ is 12.2 $k_BT$.

On a closer approach to $T_C$, each parameter cuts off the critical behaviour in its own way. In the assumed field the relaxation time peaks at 3.0 ps, at 12 K above $T_C$. In zero field the finite size gives $1/\lambda_0$ = 4.6 ps at $T_C$. Under the assumed ramp, with $N\to\infty$, the magnetisation on reaching $T_C$ is still 0.12.